# Energy drift and time reversibility of the ETRS and AETRS propagators: a numerical check

```python
# Enforced time-reversal symmetry (ETRS) propagator for i dP/dt = [H(P),P], H = dE/dP (atomic units).
# Step: U = exp(-i h Hf/2) exp(-i h H_n/2).  ETRS: Hf = H(P_{n+1}) self-consistent;
# AETRS: Hf = 2H_n - H_{n-1};  CORR: AETRS followed by one corrector pass.
# P1,P2 and H1,H2,H3 are time derivatives.  Q=Tr H1P1, T=Tr H2P1, C=T-Tr H1P2,
# R=Tr H2P2, S=i Tr H2[H1,P].  Claims under test:
#  local error  U Uexact^+ = 1 - i h^3 (a H2 + i[H,H1]/24), a=1/12 (ETRS), -5/12 (AETRS)
#  AETRS reversal defect  Uback Ufwd = 1 - h^4 (i H3/2 + [H,H2]/4);  ETRS exactly reversible
#  energy change  h^2 A + h^3 B:  ETRS A=-dQ/16-int C/48, B=0;  CORR same A, B=int S/4;
#                 AETRS A=3dQ/16+11 int C/48, B=-dT/4+int(3R+S)/8
#  linear response: mode energy grows at gamma=(3/8)h^3 w^2 (w^2 - F.Delta^2.F)
import numpy as np
from scipy.integrate import solve_ivp, cumulative_trapezoid
from scipy.linalg import eigh
from scipy.constants import physical_constants as pc
from pyscf import gto, dft, tdscf
from pyscf.dft import libxc

NCORR = {'aetrs': 0, 'corr': 1, 'etrs': None}
cm = lambda A, B: A @ B - B @ A
tr = lambda A, B: np.einsum('ij,ji', A, B).real
nrm = np.linalg.norm

def expmh(H, tau):
    w, V = np.linalg.eigh(H)
    return (V * np.exp(-1j * w * tau)) @ V.conj().T

def step(scheme, fock, P, H, Hprev, h, tol):
    U1 = expmh(H, h / 2); Pm = U1 @ P @ U1.conj().T
    Hf = 2 * H - Hprev; k = 0
    while True:
        U2 = expmh(Hf, h / 2); Pn = U2 @ Pm @ U2.conj().T
        Hn, En = fock(Pn)
        if k == NCORR[scheme] or (scheme == 'etrs' and abs(Hn - Hf).max() < tol):
            return Pn, Hn, En, U2 @ U1
        Hf = Hn; k += 1
        assert k < 80

def run(scheme, fock, P, h, N, tol, Hprev=None):
    H, E = fock(P)
    if Hprev is None:  # history from one converged ETRS step backwards
        Hprev = step('etrs', fock, P, H, H, -h, tol)[1]
    Ps, Hs, Es, Us = [P], [H], [E], []
    for _ in range(N):
        Pn, Hn, En, U = step(scheme, fock, Ps[-1], Hs[-1], Hprev, h, tol)
        Hprev = Hs[-1]; Ps.append(Pn); Hs.append(Hn); Es.append(En); Us.append(U)
    return np.array(Ps), np.array(Hs), np.array(Es), Us

def round_trip(scheme, fock, P, h, N, tol):
    Ps, Hs, _, _ = run(scheme, fock, P, h, N + 1, tol)
    return nrm(run(scheme, fock, Ps[N], -h, N, tol, Hprev=Hs[N + 1])[0][-1] - P)

# ---------------- four-site model: Hartree + Fock-type + cubic local functional
hop, Uint, gcub, Tm, tolm = 1.0, 1.5, 1.2, 2.0, 1e-13
idx = np.arange(4)
h0 = np.diag([0.0, 0.5, -0.3, 0.8]) - hop * (abs(idx[:, None] - idx) == 1)
V = Uint / (1.0 + abs(idx[:, None] - idx))
rng = np.random.default_rng(3)
orb = np.linalg.qr(rng.normal(size=(4, 2)) + 1j * rng.normal(size=(4, 2)))[0]
P0 = orb @ orb.conj().T
dg = lambda X: X.diagonal().real

def model(lam):
    W = lambda X: np.diag(V @ dg(X)) - lam * V * X
    def fock(P):
        n = dg(P)
        E = tr(h0, P) + n @ V @ n / 2 - lam / 2 * np.sum(V * abs(P)**2) + gcub / 3 * np.sum(n**3)
        return h0 + W(P) + np.diag(gcub * n**2), E
    def der(P):
        H = fock(P)[0]; n = dg(P)
        P1 = -1j * cm(H, P); n1 = dg(P1); H1 = W(P1) + np.diag(2 * gcub * n * n1)
        P2 = -1j * (cm(H1, P) + cm(H, P1)); n2 = dg(P2)
        H2 = W(P2) + np.diag(2 * gcub * (n1**2 + n * n2))
        P3 = -1j * (cm(H2, P) + 2 * cm(H1, P1) + cm(H, P2))
        H3 = W(P3) + np.diag(2 * gcub * (3 * n1 * n2 + n * dg(P3)))
        return H, P1, H1, P2, H2, H3
    return fock, der

def exact(der, t):  # reference P(t), U(t,0) and integrals of C, R, S
    def rhs(_, y):
        P = y[:16].reshape(4, 4); H, P1, H1, P2, H2, _h = der(P)
        q = [tr(H2, P1) - tr(H1, P2), tr(H2, P2), tr(1j * H2, cm(H1, P))]
        return np.concatenate([P1.ravel(), (-1j * H @ y[16:32].reshape(4, 4)).ravel(), q])
    y0 = np.concatenate([P0.ravel(), np.eye(4).ravel(), np.zeros(3)]).astype(complex)
    y = solve_ivp(rhs, (0, t), y0, method='DOP853', rtol=1e-13, atol=1e-14).y[:, -1]
    return y[:16].reshape(4, 4), y[16:32].reshape(4, 4), y[32:].real

lam = 0.7
fock, der = model(lam)
print(f"model: hop={hop} U={Uint} lambda={lam} g={gcub} sites={np.diag(h0)} Ha, T={Tm} au")
X = rng.normal(size=(4, 4)) + 1j * rng.normal(size=(4, 4)); X = X + X.conj().T
fd = (fock(P0 + 1e-5 * X)[1] - fock(P0 - 1e-5 * X)[1]) / 2e-5
assert abs(fd - tr(fock(P0)[0], X)) < 1e-6
H, P1, H1, P2, H2, H3 = der(P0)
for s, a in (('etrs', 1 / 12), ('aetrs', -5 / 12)):
    G = []
    for h in (0.01, 0.005):
        U = step(s, fock, P0, H, fock(exact(der, -h)[0])[0], h, tolm)[3]
        G.append((U @ exact(der, h)[1].conj().T - np.eye(4)) / h**3)
    th = -1j * (a * H2 + 1j * cm(H, H1) / 24)
    rel = nrm(2 * G[1] - G[0] - th) / nrm(th); assert rel < 1e-2
    print(f"local error {s}: |K|={nrm(th):.5f} Ha^3, relative mismatch {rel:.1e}")
dif = []
for h in (0.01, 0.005):
    n = round(0.5 / h); Ps, Hs, _, Us = run('aetrs', fock, P0, h, n + 2, tolm)
    Ub = step('aetrs', fock, Ps[n + 1], Hs[n + 1], Hs[n + 2], -h, tolm)[3]
    d = der(Ps[n]); th = -(0.5j * d[5] + cm(d[0], d[4]) / 4)
    dif.append((Ub @ Us[n] - np.eye(4)) / h**4 - th)
rel = nrm(2 * dif[1] - dif[0]) / nrm(th); assert rel < 1e-2
print(f"reversal defect at t=0.5: norm/h^4={nrm(th):.5f} Ha^4, relative mismatch {rel:.1e}")

Ns = (160, 320, 640)
for lam_, schemes in ((lam, ('etrs', 'aetrs', 'corr')), (0.0, ('aetrs', 'corr'))):
    fk, dr = model(lam_)
    PT, _, (iC, iR, iS) = exact(dr, Tm)
    assert abs(fk(PT)[1] - fk(P0)[1]) < 1e-10
    d0, dT_ = dr(P0), dr(PT)
    dQ = tr(dT_[2], dT_[1]) - tr(d0[2], d0[1]); dT = tr(dT_[4], dT_[1]) - tr(d0[4], d0[1])
    print(f"lambda={lam_}: dQ={dQ:.5f} dT={dT:.5f} intC={iC:.5f} intR={iR:.5f} intS={iS:.5f} au")
    Ae = -dQ / 16 - iC / 48
    AB = {'etrs': (Ae, 0.0), 'corr': (Ae, iS / 4),
          'aetrs': (3 * dQ / 16 + 11 * iC / 48, -dT / 4 + (3 * iR + iS) / 8)}
    scale = abs(dT) / 4 + 3 * abs(iR) / 8 + abs(iS) / 8
    for s in schemes:
        A, B = AB[s]; r, err = [], []
        for N in Ns:
            h = Tm / N; Ps, _, Es, _ = run(s, fk, P0, h, N, tolm)
            r.append((Es[-1] - Es[0] - A * h**2) / h**3); err.append(nrm(Ps[-1] - PT))
        Bn = (4 * (2 * r[2] - r[1]) - (2 * r[1] - r[0])) / 3
        order = np.log2(err[1] / err[2])
        assert abs(Bn - B) < 2e-3 * scale and abs(order - 2) < 0.1
        if lam_ > 0:
            assert abs(Bn - B) < 0.05 * abs(iS) / 8  # the S term is resolved
        print(f"  {s}: A={A:.5f} B formula={B:.5f} B measured={Bn:.5f} au, global order {order:.3f}")
rt = [round_trip('aetrs', fock, P0, Tm / N, N, tolm) for N in (160, 320)]
rte = round_trip('etrs', fock, P0, Tm / 160, 160, tolm)
assert abs(np.log2(rt[0] / rt[1]) - 3) < 0.15 and rte < 1e-10
print(f"round trip: aetrs {rt[0]:.3e} (N=160) {rt[1]:.3e} (N=320) order {np.log2(rt[0]/rt[1]):.3f}")
print(f"round trip: etrs {rte:.1e} (N=160)")

# ---------------- one linear pair: i dc/dt = D c + kap Re c, AETRS map on (x_n, y_n, x_{n-1})
D, h = 1.0, 0.05
for kap in (0.8, -0.5):
    half = lambda c, v: np.exp(-0.5j * D * h) * (c + v / D) - v / D
    cols = []
    for x, y, xp in np.eye(3):
        c = half(half(x + 1j * y, kap * x), kap * (2 * x - xp)); cols.append([c.real, c.imag, x])
    mods = np.sort(abs(np.linalg.eigvals(np.array(cols).T)))
    gn, gf = 2 * np.log(mods[-1]) / h, 3 / 8 * h**3 * kap * D * D * (D + kap)
    assert abs(gn / gf - 1) < 1e-2 and mods[0] < h
    print(f"pair D={D} kappa={kap} h={h}: gamma eig={gn:.5e} formula={gf:.5e} 1/au, parasitic {mods[0]:.1e}")

# ---------------- LiH, ALDA (Slater+VWN), 6-31G, sigma block
bond, kick, Tl, tol = 3.0, 0.005, 120.0, 1e-11
mol = gto.M(atom=f'Li 0 0 0; H 0 0 {bond}', unit='Bohr', basis='6-31g', verbose=0)
mf = dft.RKS(mol); mf.chkfile = None; mf.xc = 'lda,vwn'; mf.grids.atom_grid = (40, 110)
mf.small_rho_cutoff = 0.0; mf.conv_tol = 1e-12; mf.conv_tol_grad = 1e-8; mf.kernel()
assert mf.converged
sg = [i for i, l in enumerate(mol.ao_labels()) if 'px' not in l and 'py' not in l]
ix = np.ix_(sg, sg); nb, no = len(sg), 2
Cm = eigh(mf.get_fock()[ix], mf.get_ovlp()[ix])[1]
xyz = mf.grids.coords  # points with equal (z, distance from axis) are merged
key = np.round(np.c_[xyz[:, 2], np.hypot(xyz[:, 0], xyz[:, 1])], 8)
_, first, inv = np.unique(key, axis=0, return_index=True, return_inverse=True)
wt = np.bincount(inv.ravel(), weights=mf.grids.weights)
phi = np.ascontiguousarray(mol.eval_gto('GTOval', xyz[first])[:, sg] @ Cm)
hc = Cm.T @ mf.get_hcore()[ix] @ Cm
zm = Cm.T @ mol.intor('int1e_r')[2][ix] @ Cm
eri = np.einsum('pqrs,pi,qj,rk,sl->ijkl', mol.intor('int2e')[np.ix_(sg, sg, sg, sg)],
                Cm, Cm, Cm, Cm, optimize=True)
eri2 = eri.reshape(nb * nb, nb * nb); enuc = mol.energy_nuc()

def fock_lih(P):  # P is the density matrix of one spin
    Dm = 2 * P.real; rho = np.einsum('gi,gi->g', phi @ Dm, phi)
    exc, vxc = libxc.eval_xc('lda,vwn', rho, spin=0, deriv=1)[:2]
    J = (eri2 @ Dm.ravel()).reshape(nb, nb)
    F = hc + J + phi.T @ (phi * (wt * vxc[0])[:, None])
    return F, np.sum((hc + J / 2) * Dm) + np.sum(wt * exc * rho) + enuc

Pg = np.diag([1.0] * no + [0.0] * (nb - no)).astype(complex)
Fg, Eg = fock_lih(Pg); eps = Fg.diagonal()
assert abs(Eg - mf.e_tot) < 1e-7 and abs(Fg - np.diag(eps)).max() < 1e-6
pairs = [(a, i) for a in range(no, nb) for i in range(no)]
fxc = np.ravel(libxc.eval_xc('lda,vwn', 2 * np.sum(phi[:, :no]**2, 1), spin=0, deriv=2)[2][0])
pr = np.array([phi[:, a] * phi[:, i] for a, i in pairs])
K = 4 * (np.array([[eri[a, i, b, j] for b, j in pairs] for a, i in pairs]) + (pr * wt * fxc) @ pr.T)
Dl = np.array([eps[a] - eps[i] for a, i in pairs]); sq = np.sqrt(Dl)
w2, Fm = np.linalg.eigh(np.diag(Dl**2) + sq[:, None] * K * sq); om = np.sqrt(w2)
a_, b_ = tdscf.rhf.get_ab(mf); m = a_.shape[0] * a_.shape[1]
a_, b_ = a_.reshape(m, m), b_.reshape(m, m)
omref = np.sqrt(np.linalg.eigvals((a_ - b_) @ (a_ + b_)).real)
assert max(abs(omref - w).min() for w in om) < 1e-5
Uk = expmh(zm, kick); Pk = Uk @ Pg @ Uk.conj().T
bm = Fm.T @ (sq * np.array([-kick * zm[a, i] for a, i in pairs]))
Em = 2 * bm**2; g3 = 3 / 8 * w2 * (w2 - (Fm**2).T @ Dl**2); Eexc = fock_lih(Pk)[1] - Eg
assert abs(Em.sum() / Eexc - 1) < 5e-3
print(f"LiH R={bond} bohr, kick={kick} 1/bohr, T={Tl} au, {nb} sigma functions, {len(wt)} grid points")
print(f"E ground={Eg:.6f} Ha, occupied eps={eps[0]:.5f} {eps[1]:.5f} Ha")
print(f"E absorbed={Eexc:.5e} Ha, sum of mode energies={Em.sum():.5e} Ha")
print("mode: omega/Ha, <Delta^2>^(1/2)/Ha, E_m/Ha, gamma/h^3 (au), gamma E_m/h^3 (au)")
for k in range(len(om)):
    print(f"  {k+1}: {om[k]:.5f} {np.sqrt(Fm[:,k]**2 @ Dl**2):.5f} {Em[k]:.3e} {g3[k]:.4e} {g3[k]*Em[k]:.4e}")
sabs = np.sum(abs(g3 * Em))
print(f"sum gamma E/h^3={np.sum(g3*Em):.4e} au, sum of moduli={sabs:.4e} au")

def analyse(s, h):
    N = round(Tl / h); Ps, Hs, Es, _ = run(s, fock_lih, Pk, h, N, tol)
    d1 = lambda A: (A[2:] - A[:-2]) / (2 * h)
    d2 = lambda A: (A[2:] - 2 * A[1:-1] + A[:-2]) / h**2
    t2 = lambda A, B: 2 * np.einsum('nij,nji->n', A, B).real
    p1, p2, f1, f2, p = d1(Ps), d2(Ps), d1(Hs), d2(Hs), Ps[1:-1]
    q = dict(Q=t2(f1, p1), T=t2(f2, p1), R=t2(f2, p2), S=t2(1j * f2, f1 @ p - p @ f1))
    q['C'] = q['T'] - t2(f1, p2)
    return h * np.arange(1, N), Es[1:-1] - Es[1], q

fit = lambda t, y: np.polyfit(t, y, 1)[0]
dev, meas = {}, {}
for h in (0.1, 0.2):
    t, E, q = analyse('aetrs', h)
    osc = 3 / 16 * h**2 * (q['Q'] - q['Q'][0]) - h**3 / 4 * (q['T'] - q['T'][0])
    meas[h] = fit(t, E - osc)
    amp = (bm * om)[:, None] * np.sin(om[:, None] * t) * np.exp(g3[:, None] * h**3 * t / 2)
    x2 = -(sq[:, None] * Fm) @ amp
    pred = fit(t, 3 / 8 * h**3 * cumulative_trapezoid(4 * np.sum(x2 * (K @ x2), 0), t, initial=0))
    dev[h] = (meas[h] - pred) / (h**3 * sabs)
    print(f"aetrs h={h}: slope raw={fit(t, E):.4e} smoothed={meas[h]:.4e} Casida={pred:.4e} Ha/au")
    print(f"  sum gamma E={h**3*np.sum(g3*Em):.4e} Ha/au, dE(end)={E[-1]:.4e}, max|osc|={abs(osc).max():.2e} Ha")
    if h == 0.1:
        sec = cumulative_trapezoid(11 / 48 * h**2 * q['C'] + h**3 * (3 * q['R'] + q['S']) / 8, t, initial=0)
        res = abs(E - osc - sec).max()
        assert res < 0.06 * (h**3 * sabs * Tl + abs(osc).max())
        print(f"  mean R={q['R'].mean():.4e} S={q['S'].mean():.2e} C={q['C'].mean():.2e} au, law residual {res:.1e} Ha")
ext = (4 * dev[0.1] - dev[0.2]) / 3
assert abs(dev[0.1]) < 0.05 and abs(ext) < 0.025
print(f"relative deviation h=0.1 {dev[0.1]:.4f}, h=0.2 {dev[0.2]:.4f}, extrapolated {ext:.4f}")
print(f"slope ratio h=0.2/h=0.1: {meas[0.2]/meas[0.1]:.3f}")
h = 0.2
for s, lim in (('corr', 0.05), ('etrs', 0.02)):
    t, E, q = analyse(s, h); sl = fit(t, E + h**2 * q['Q'] / 16)
    assert abs(sl) < lim * h**3 * sabs
    print(f"{s} h={h}: slope smoothed={sl:.2e} Ha/au, max|dE|={abs(E).max():.2e} Ha")
ra, re_ = (round_trip(s, fock_lih, Pk, h, 100, tol) for s in ('aetrs', 'etrs'))
assert re_ < 1e-9 and ra > 100 * re_
print(f"LiH round trip h={h}, 100 steps: aetrs {ra:.3e}, etrs {re_:.1e} (Frobenius norm)")
ev, fs = pc['Hartree energy in eV'][0], pc['atomic unit of time'][0] * 1e15
print(f"1 au of time={fs:.6f} fs, 1 Ha={ev:.5f} eV")
print(f"aetrs h=0.2 drift={meas[0.2]*ev/fs:.4e} eV/fs, fraction of absorbed energy per fs={meas[0.2]/fs/Eexc:.4e}")
kf = np.argmax(abs(g3))
print(f"fastest mode {kf+1}, h=0.2: 1/gamma={1/(g3[kf]*h**3):.4e} au = {fs/(g3[kf]*h**3):.4e} fs")
print("all good")
```

Running it gives:

```
model: hop=1.0 U=1.5 lambda=0.7 g=1.2 sites=[ 0.   0.5 -0.3  0.8] Ha, T=2.0 au
local error etrs: |K|=0.55549 Ha^3, relative mismatch 1.5e-04
local error aetrs: |K|=2.42404 Ha^3, relative mismatch 7.2e-05
reversal defect at t=0.5: norm/h^4=4.53486 Ha^4, relative mismatch 2.8e-04
lambda=0.7: dQ=3.09241 dT=-9.15964 intC=-0.00818 intR=-10.04983 intS=2.94166 au
  etrs: A=-0.19311 B formula=0.00000 B measured=0.00000 au, global order 2.000
  aetrs: A=0.57795 B formula=-1.11107 B measured=-1.11107 au, global order 1.995
  corr: A=-0.19311 B formula=0.73542 B measured=0.73542 au, global order 1.991
lambda=0.0: dQ=3.43691 dT=-10.28844 intC=0.01169 intR=26.24757 intS=0.00000 au
  aetrs: A=0.64710 B formula=12.41495 B measured=12.41494 au, global order 2.001
  corr: A=-0.21505 B formula=0.00000 B measured=0.00001 au, global order 2.000
round trip: aetrs 6.331e-06 (N=160) 7.911e-07 (N=320) order 3.001
round trip: etrs 3.4e-14 (N=160)
pair D=1.0 kappa=0.8 h=0.05: gamma eig=6.75693e-05 formula=6.75000e-05 1/au, parasitic 7.5e-04
pair D=1.0 kappa=-0.5 h=0.05: gamma eig=-1.17023e-05 formula=-1.17188e-05 1/au, parasitic 4.7e-04
LiH R=3.0 bohr, kick=0.005 1/bohr, T=120.0 au, 7 sigma functions, 1299 grid points
E ground=-7.910219 Ha, occupied eps=-1.82730 -0.16342 Ha
E absorbed=2.77502e-05 Ha, sum of mode energies=2.77502e-05 Ha
mode: omega/Ha, <Delta^2>^(1/2)/Ha, E_m/Ha, gamma/h^3 (au), gamma E_m/h^3 (au)
  1: 0.12275 0.12057 3.181e-06 2.9880e-06 9.5035e-12
  2: 0.25604 0.24578 7.379e-07 1.2659e-04 9.3411e-11
  3: 0.28831 0.28763 1.846e-07 1.2227e-05 2.2572e-12
  4: 0.42804 0.38059 1.698e-05 2.6358e-03 4.4747e-08
  5: 1.25404 1.17534 2.174e-06 1.1275e-01 2.4512e-07
  6: 1.78730 1.77745 6.831e-07 4.2058e-02 2.8730e-08
  7: 1.90111 1.90020 4.216e-07 4.6868e-03 1.9760e-09
  8: 1.96451 1.95425 1.526e-06 5.8218e-02 8.8826e-08
  9: 2.05265 2.04320 1.816e-06 6.1137e-02 1.1100e-07
  10: 2.84435 2.84137 5.070e-08 5.1405e-02 2.6064e-09
sum gamma E/h^3=5.2311e-07 au, sum of moduli=5.2311e-07 au
aetrs h=0.1: slope raw=5.2293e-10 smoothed=5.2232e-10 Casida=5.2388e-10 Ha/au
  sum gamma E=5.2311e-10 Ha/au, dE(end)=6.2563e-08, max|osc|=5.76e-09 Ha
  mean R=1.4190e-06 S=1.37e-11 C=1.22e-11 au, law residual 5.9e-11 Ha
aetrs h=0.2: slope raw=4.2792e-09 smoothed=4.2735e-09 Casida=4.3335e-09 Ha/au
  sum gamma E=4.1849e-09 Ha/au, dE(end)=5.1618e-07, max|osc|=2.39e-08 Ha
relative deviation h=0.1 -0.0030, h=0.2 -0.0144, extrapolated 0.0008
slope ratio h=0.2/h=0.1: 8.182
corr h=0.2: slope smoothed=-3.19e-12 Ha/au, max|dE|=8.15e-09 Ha
etrs h=0.2: slope smoothed=-1.75e-14 Ha/au, max|dE|=7.86e-09 Ha
LiH round trip h=0.2, 100 steps: aetrs 2.853e-05, etrs 1.7e-12 (Frobenius norm)
1 au of time=0.024189 fs, 1 Ha=27.21139 eV
aetrs h=0.2 drift=4.8075e-06 eV/fs, fraction of absorbed energy per fs=6.3665e-03
fastest mode 5, h=0.2: 1/gamma=1.1086e+03 au = 2.6817e+01 fs
all good
```
